# When water entering a horizontal capillary changes from inertial to Washburn flow: a numerical check

```python
"""Water entering a horizontal capillary: Bosanquet's equation.

Result under test, for wetted length x(t), with
  a = 8 mu/(rho r^2)  and  b = 2 gamma cos(theta)/(rho r):
  x^2 = (2 b/a) [t - (1 - exp(-a t))/a].
The early law x = sqrt(b) t and Washburn's law x^2 = (2 b/a) t
cross at t_c = 2/a = rho r^2/(4 mu).
r: radius, rho: density, mu: viscosity, gamma: surface tension,
theta: contact angle.  SI units inside; other units only in printing.
"""
import numpy as np
import sympy as sp
from scipy.constants import g
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import j1

# Rough typical values: rinse water, drilled hole in a thick circuit panel
r = 100e-6
panel = 3.0e-3
theta = np.radians(30.0)
gamma, mu, rho = 0.072, 1.0e-3, 1000.0
mu_air = 1.8e-5
slip = 1.0e-9

a = 8 * mu / (rho * r**2)
b = 2 * gamma * np.cos(theta) / (rho * r)
v0 = np.sqrt(b)
wash = 2 * b / a
t_c = 2 / a


def front(t):
    """Closed solution for the wetted length."""
    return np.sqrt(wash * (t + np.expm1(-a * t) / a))


def moving_cosine(v, radius):
    """Cosine of the Cox-Voinov moving contact angle."""
    ca = mu * max(v, 0.0) / gamma
    cube = theta**3 + 9 * ca * np.log(radius / slip)
    return np.cos(min(np.cbrt(cube), np.pi))


def simulate(t_end, radius=r, k=1.0, end=0.0, moving=False, air=0.0,
             start=1.0):
    """Integrate the force balance; k is the inlet momentum factor,
    end the added inlet length, start the first speed over sqrt(b/k)."""
    area = np.pi * radius**2

    def rates(t, state):
        x, v = state
        cosine = moving_cosine(v, radius) if moving else np.cos(theta)
        pull = 2 * np.pi * radius * gamma * cosine
        drag = 8 * np.pi * (mu * x + air * max(panel - x, 0.0)) * v
        force = pull - drag - k * rho * area * v**2
        return [v, force / (rho * area * (x + end))]

    speed = np.sqrt(2 * gamma * np.cos(theta) / (rho * radius * k))
    first = [0.0, 0.0] if end > 0 else [1e-9, start * speed]
    run = solve_ivp(rates, (0, t_end), first, method="Radau",
                    rtol=1e-7, atol=[1e-13, 1e-9], dense_output=True)
    assert run.success
    return run


def crossing_time(run):
    """Time at which the front reaches the far face of the panel."""
    return brentq(lambda t: run.sol(t)[0] - panel, 1e-5, run.t[-1])


# Closed solution against the force balance, from wrong starting speeds
times = np.array([0.05, 0.3, 1.0, 2.0, 5.0, 10.0, 20.0]) / a
for start in (0.2, 3.0):
    numeric = simulate(20.001 / a, start=start).sol(times)[0]
    assert np.allclose(numeric, front(times), rtol=3e-4)

# Early series of x/(sqrt(b) t) in s = a t
s = sp.symbols("s", positive=True)
square = sp.series(2 * (s - 1 + sp.exp(-s)) / s**2, s, 0, 3).removeO()
early_series = sp.series(sp.sqrt(square), s, 0, 3).removeO()
assert sp.simplify(early_series - (1 - s / 6 + s**2 / 36)) == 0

# Crossover read from the numerical motion alone
t_early, t_late = 0.01 / a, 2000 / a
base = simulate(t_late)
x_early, v_early = base.sol(t_early)
early_speed = x_early / t_early
late_slope = base.sol(t_late)[0]**2 / t_late
t_c_numeric = late_slope / early_speed**2
assert abs(t_c_numeric / (rho * r**2 / (4 * mu)) - 1) < 0.01
assert abs(late_slope / (gamma * r * np.cos(theta) / (2 * mu)) - 1) < 0.002
x_mid, v_mid = base.sol(t_c)
exponent = t_c * v_mid / x_mid
assert abs(exponent - np.tanh(1.0)) < 1e-3
fraction = x_mid / (v0 * t_c)
assert abs(fraction - np.sqrt((1 + np.exp(-2)) / 2)) < 1e-3
x_20 = base.sol(20 / a)[0]
assert abs(x_20**2 / (wash * (20 / a - 1 / a)) - 1) < 1e-3

# Share of capillary work found as kinetic energy in the early stage
kinetic = 0.5 * rho * np.pi * r**2 * x_early * v_early**2
work = 2 * np.pi * r * gamma * np.cos(theta) * x_early
kinetic_share = kinetic / work
assert abs(kinetic_share - 0.5) < 0.01

# Times at which each simple law is 5 % off, checked on the numerics
s_early = brentq(lambda q: front(q / a) / (v0 * q / a) - 0.95, 0.01, 2)
s_late = brentq(lambda q: front(q / a) / np.sqrt(wash * q / a) - 0.95, 2, 50)
t5_early, t5_late = s_early / a, s_late / a
assert abs(base.sol(t5_early)[0] / (v0 * t5_early) - 0.95) < 1e-3
assert abs(base.sol(t5_late)[0] / np.sqrt(wash * t5_late) - 0.95) < 1e-3

# Pipe flow started as a plug at fixed mean speed (radius, viscosity,
# density and mean speed all 1): steady drag and total excess drag
n = 200
faces = np.linspace(0, 1, n + 1)
h = 1 / n
weight = np.diff(faces**2)
lap = np.zeros((n, n))
for i in range(n - 1):
    flux = 2 * faces[i + 1] / h
    lap[i, i] -= flux / weight[i]
    lap[i, i + 1] += flux / weight[i]
    lap[i + 1, i + 1] -= flux / weight[i + 1]
    lap[i + 1, i] += flux / weight[i + 1]
lap[-1, -1] -= 4 / h / weight[-1]
dt = 1e-3
step = np.linalg.inv(np.eye(n) - dt * lap)
response = step @ np.ones(n)
u = np.ones(n)
excess = 0.0
for _ in range(1000):
    carried = step @ u
    drag_factor = (1 - weight @ carried) / (dt * (weight @ response))
    u = carried + dt * drag_factor * response
    excess += dt * (drag_factor - 8)
assert abs(drag_factor - 8) < 2e-3
assert abs(excess - 1 / 3) < 2e-3

# Added length of the liquid outside a flush mouth, in radii
end_ratio = 2 * quad(lambda q: (j1(q) / q)**2, 1e-12, 200, limit=500)[0]
assert abs(end_ratio - 8 / (3 * np.pi)) < 1e-4

# Other inlet closures: starting speed and late law
k_round, k_develop = 0.5, 1 + 1 / 3
for k in (k_round, k_develop):
    run = simulate(t_late, k=k)
    assert abs(run.sol(1e-6)[1] / np.sqrt(b / k) - 1) < 3e-3
    assert abs(run.sol(t_late)[0]**2 / (wash * t_late) - 1) < 0.01

# Moving contact angle: starting speed and late law
v_moving = brentq(lambda v: v**2 - 2 * gamma * moving_cosine(v, r)
                  / (rho * r), 1e-3, 2 * v0)
run = simulate(t_late, moving=True)
assert abs(run.sol(1e-6)[1] / v_moving - 1) < 5e-3
late_moving = run.sol(t_late)[0]**2 / (wash * t_late)
assert 0.9 < late_moving < 1.0
t_c_moving = wash / v_moving**2
angle_moving = np.degrees(np.arccos(moving_cosine(v_moving, r)))

# Radius at which the inlet time scale r/sqrt(b) equals the 5 % time found
# with parabolic drag from the start; not a threshold for a speed plateau
r_min = (8 * mu / (rho * s_early))**2 * rho / (2 * gamma * np.cos(theta))


def peak_ratio(radius):
    """Highest speed over sqrt(b) with inlet inertia, start from rest."""
    span = 3 * rho * radius**2 / (8 * mu)
    run = simulate(span, radius=radius, end=end_ratio * radius)
    speeds = run.sol(np.linspace(0, span, 3000))[1]
    return speeds.max() / np.sqrt(2 * gamma * np.cos(theta) / (rho * radius))


peak_hole, peak_min = peak_ratio(r), peak_ratio(r_min)
assert peak_min < peak_hole - 0.05

# Time to cross the panel, with neglected effects switched on
t_full = brentq(lambda t: front(t) - panel, 1e-5, 1)
t_end = 40 / a
end = end_ratio * r
cases = {
    "Bosanquet, numerical": {},
    "lossless inlet, k = 1/2": dict(k=k_round),
    "developing flow, k = 4/3": dict(k=k_develop),
    "inlet inertia": dict(end=end),
    "moving contact angle": dict(moving=True),
    "air ahead of front": dict(air=mu_air),
    "inertia + angle + air, k = 1": dict(end=end, moving=True, air=mu_air),
}
crossing = {name: crossing_time(simulate(t_end, **options))
            for name, options in cases.items()}
assert abs(crossing["Bosanquet, numerical"] / t_full - 1) < 1e-3

pressure = 2 * gamma * np.cos(theta) / r
print(f"hole radius: {r*1e6:.0f} um")
print(f"panel thickness: {panel*1e3:.1f} mm")
print(f"contact angle: {np.degrees(theta):.0f} deg")
print(f"surface tension: {gamma*1e3:.0f} mN/m")
print(f"water viscosity: {mu*1e3:.1f} mPa s")
print(f"water density: {rho:.0f} kg/m3")
print(f"air viscosity: {mu_air*1e3:.3f} mPa s")
print(f"slip length: {slip*1e9:.0f} nm")
print(f"capillary pressure: {pressure:.0f} Pa")
print(f"rate a: {a:.0f} 1/s")
print(f"b: {b:.3f} m2/s2")
print(f"starting speed sqrt(b): {v0:.3f} m/s")
print(f"Washburn coefficient 2b/a: {wash*1e6:.0f} mm2/s")
print(f"crossover time t_c: {t_c*1e3:.2f} ms")
print(f"t_c from numerical motion: {t_c_numeric*1e3:.2f} ms")
print(f"length where asymptotes cross: {v0*t_c*1e3:.2f} mm")
print(f"true wetted length at t_c: {front(t_c)*1e3:.2f} mm")
print(f"true length / asymptote at t_c: {fraction:.4f}")
print(f"local exponent at t_c: {exponent:.4f}")
print(f"early kinetic share of work: {kinetic_share:.3f}")
print(f"a t, constant speed 5% off: {s_early:.3f}")
print(f"time, constant speed 5% off: {t5_early*1e3:.3f} ms")
print(f"length at that time: {front(t5_early)*1e3:.3f} mm")
print(f"a t, Washburn 5% off: {s_late:.2f}")
print(f"time, Washburn 5% off: {t5_late*1e3:.2f} ms")
print(f"length at that time: {front(t5_late)*1e3:.2f} mm")
print(f"ratio of the two 5% times: {s_late/s_early:.1f}")
print(f"panel crossing, closed solution: {t_full*1e3:.2f} ms")
print(f"panel crossing, constant speed: {panel/v0*1e3:.2f} ms")
print(f"panel crossing, Washburn: {panel**2/wash*1e3:.2f} ms")
for name, value in crossing.items():
    print(f"panel crossing, {name}: {value*1e3:.2f} ms")
print(f"steady pipe drag factor: {drag_factor:.4f}")
print(f"developing-flow excess factor: {excess:.4f}")
print(f"crossover, k = 1/2: {k_round*t_c*1e3:.2f} ms")
print(f"crossover, k = 4/3: {k_develop*t_c*1e3:.2f} ms")
print(f"inlet added length / radius: {end_ratio:.4f}")
print(f"inlet time scale r/sqrt(b): {r/v0*1e3:.3f} ms")
print(f"peak speed/sqrt(b), this hole: {peak_hole:.3f}")
print(f"radius equating r/sqrt(b) with parabolic-drag window: {r_min*1e6:.1f} um")
print(f"peak speed/sqrt(b), that radius: {peak_min:.3f}")
print(f"starting speed, moving angle: {v_moving:.3f} m/s")
print(f"moving angle at that speed: {angle_moving:.1f} deg")
print(f"capillary number at that speed: {mu*v_moving/gamma:.4f}")
print(f"crossover, moving angle: {t_c_moving*1e3:.2f} ms")
print(f"late x^2/Washburn, moving angle: {late_moving:.3f}")
print(f"time of that late value: {t_late:.2f} s")
print(f"Reynolds number at sqrt(b): {rho*v0*2*r/mu:.0f}")
print(f"gravity across hole/capillary: {100*rho*g*2*r/pressure:.2f} %")
print(f"1 cm extra head/capillary: {100*rho*g*0.01/pressure:.1f} %")
print("all assertions hold")
```

Running it gives:

```
hole radius: 100 um
panel thickness: 3.0 mm
contact angle: 30 deg
surface tension: 72 mN/m
water viscosity: 1.0 mPa s
water density: 1000 kg/m3
air viscosity: 0.018 mPa s
slip length: 1 nm
capillary pressure: 1247 Pa
rate a: 800 1/s
b: 1.247 m2/s2
starting speed sqrt(b): 1.117 m/s
Washburn coefficient 2b/a: 3118 mm2/s
crossover time t_c: 2.50 ms
t_c from numerical motion: 2.51 ms
length where asymptotes cross: 2.79 mm
true wetted length at t_c: 2.10 mm
true length / asymptote at t_c: 0.7534
local exponent at t_c: 0.7616
early kinetic share of work: 0.497
a t, constant speed 5% off: 0.316
time, constant speed 5% off: 0.395 ms
length at that time: 0.419 mm
a t, Washburn 5% off: 10.26
time, Washburn 5% off: 12.82 ms
length at that time: 6.01 mm
ratio of the two 5% times: 32.5
panel crossing, closed solution: 4.09 ms
panel crossing, constant speed: 2.69 ms
panel crossing, Washburn: 2.89 ms
panel crossing, Bosanquet, numerical: 4.09 ms
panel crossing, lossless inlet, k = 1/2: 3.09 ms
panel crossing, developing flow, k = 4/3: 4.56 ms
panel crossing, inlet inertia: 4.13 ms
panel crossing, moving contact angle: 5.71 ms
panel crossing, air ahead of front: 4.14 ms
panel crossing, inertia + angle + air, k = 1: 5.80 ms
steady pipe drag factor: 7.9998
developing-flow excess factor: 0.3331
crossover, k = 1/2: 1.25 ms
crossover, k = 4/3: 3.33 ms
inlet added length / radius: 0.8488
inlet time scale r/sqrt(b): 0.090 ms
peak speed/sqrt(b), this hole: 0.920
radius equating r/sqrt(b) with parabolic-drag window: 5.1 um
peak speed/sqrt(b), that radius: 0.828
starting speed, moving angle: 0.812 m/s
moving angle at that speed: 62.7 deg
capillary number at that speed: 0.0113
crossover, moving angle: 4.73 ms
late x^2/Washburn, moving angle: 0.967
time of that late value: 2.50 s
Reynolds number at sqrt(b): 223
gravity across hole/capillary: 0.16 %
1 cm extra head/capillary: 7.9 %
all assertions hold
```
